# Empty Pairs for O2 Dissociation on a Half-Covered Oxygen Chain: test program

```python
"""Empty-pair probability of a half-covered chain with neighbour repulsion.

Result under test: P00 = 1 / (2 (1 + exp(w / 2kT))), against 1/4 for random mixing.
w   : energy of a filled nearest-neighbour pair (positive = repulsion)
kT  : thermal energy;  x = w / kT is the reduced repulsion
P00 : probability that two given neighbouring sites are both empty
alpha : share of w by which one flanking atom raises the dissociation barrier
Model parameters are illustrative. The hop barrier is an assumed value, well below
those reported for oxygen rows on RuO2(110), so the time scales do not show that
such rows reach equilibrium.
"""
import itertools
import math
import random
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K_EV = const.k / const.e


def p00_formula(x):
    return 1.0 / (2.0 * (1.0 + math.exp(x / 2)))


def flank_formula(x, alpha):
    filled = 1.0 / (1.0 + math.exp(-x / 2))
    return (1.0 - filled + filled * math.exp(-alpha * x)) ** 2


# All configurations of a ring, one row per site
RING = 20
codes = np.arange(2 ** RING)
bits = np.array([(codes >> i) & 1 for i in range(RING)], dtype=np.int8)
atoms = bits.sum(axis=0, dtype=np.int64)
near = sum((bits[i] & bits[(i + 1) % RING]).astype(np.int64) for i in range(RING))
second = sum((bits[i] & bits[(i + 2) % RING]).astype(np.int64) for i in range(RING))
empty_pair = (bits[1] == 0) & (bits[2] == 0)
flanks = bits[0].astype(float) + bits[3]


def ring_weights(x, x2=0.0):
    """Normalised Boltzmann weights at the half-filling chemical potential."""
    weight = np.exp(-x * near - x2 * second + (x + x2) * atoms)
    return weight / weight.sum()


def p00_open_chain(x, sites):
    """Open chain with exactly sites/2 atoms, by recursive counting."""
    boltz = math.exp(-x)
    half = sites // 2
    z0, z1 = np.zeros(half + 1), np.zeros(half + 1)
    c0, c1 = np.zeros(half + 1), np.zeros(half + 1)
    z0[0], z1[1] = 1.0, 1.0

    def add_atom(a):
        return np.concatenate(([0.0], a[:-1]))

    for _ in range(sites - 1):
        z0, z1, c0, c1 = (z0 + z1, add_atom(z0 + boltz * z1),
                          c0 + z0 + c1, add_atom(c0 + boltz * c1))
    return (c0[half] + c1[half]) / (z0[half] + z1[half]) / (sites - 1)


def p00_second_neighbour(x, x2):
    """Infinite chain with first and second neighbour coupling."""
    t = np.zeros((4, 4))
    for a, b, c in itertools.product((0, 1), repeat=3):
        t[2 * a + b, 2 * b + c] = math.exp(-x * b * c - x2 * a * c + (x + x2) * c)
    vals, right = np.linalg.eig(t)
    r = right[:, np.argmax(vals.real)].real
    vals_l, left = np.linalg.eig(t.T)
    l = left[:, np.argmax(vals_l.real)].real
    return l[0] * r[0] / (l @ r)


def p00_coupled_rows(x, x_perp, rows):
    """Infinitely long strip of rows, periodic across, half covered."""
    s = np.array(list(itertools.product((0, 1), repeat=rows)), dtype=float)
    across = (s * np.roll(s, 1, axis=1)).sum(axis=1)
    own = -x_perp * across + (x + x_perp) * s.sum(axis=1)
    t = np.exp(-x * (s @ s.T) + 0.5 * (own[:, None] + own[None, :]))
    vals, vecs = np.linalg.eigh(t)
    v = vecs[:, -1]
    free = s[:, 0] == 0
    return v[free] @ t[np.ix_(free, free)] @ v[free] / vals[-1]


def p00_kinetic_monte_carlo(x, sites=200, trials=2000000, seed=7):
    """Hops with rate exp(-dE/2kT), rejection scheme, random initial state."""
    rng = random.Random(seed)
    n = [1] * (sites // 2) + [0] * (sites // 2)
    rng.shuffle(n)
    accept = {d: math.exp(-x * (d + 1) / 2) for d in (-1, 0, 1)}
    total, samples = 0, 0
    for step in range(trials):
        i = int(rng.random() * sites)
        j = (i + 1) % sites
        if n[i] != n[j]:
            change = n[(i + 2) % sites] - n[i - 1]
            if n[j]:
                change = -change
            if rng.random() < accept[change]:
                n[i], n[j] = n[j], n[i]
        if step % 400 == 0 and step > trials // 10:
            total += sum(1 for k in range(sites) if n[k] == 0 and n[k - 1] == 0)
            samples += 1
    return total / samples / sites


def pair_relaxation(x, sites=12):
    """Master equation of hopping on a half-filled ring, random start.
    Returns initial P00, final P00 and the time (in units of the inverse hop
    rate at zero energy change) after which a tenth of the excess remains."""
    states = []
    for chosen in itertools.combinations(range(sites), sites // 2):
        states.append(tuple(1 if i in chosen else 0 for i in range(sites)))
    index = {s: k for k, s in enumerate(states)}
    arr = np.array(states)
    energy = x * (arr * np.roll(arr, 1, axis=1)).sum(axis=1)
    empty = ((1 - arr) * (1 - np.roll(arr, 1, axis=1))).sum(axis=1) / sites
    sym = np.zeros((len(states), len(states)))
    for k, s in enumerate(states):
        for i in range(sites):
            j = (i + 1) % sites
            if s[i] != s[j]:
                new = list(s)
                new[i], new[j] = new[j], new[i]
                m = index[tuple(new)]
                rate = math.exp(-(energy[m] - energy[k]) / 2)
                sym[m, k] += rate * math.exp((energy[m] - energy[k]) / 2)
                sym[k, k] -= rate
    root = np.exp(-energy / 2)
    vals, vecs = np.linalg.eigh(sym)
    amp = ((empty * root) @ vecs) * (vecs.T @ (1 / root / len(states)))

    def value(t):
        return float(amp @ np.exp(np.minimum(vals, 0.0) * t))

    canonical = (empty * root ** 2).sum() / (root ** 2).sum()
    start = value(0.0)
    assert abs(value(1e4) - canonical) < 1e-8
    assert abs(start - 0.5 * (sites / 2 - 1) / (sites - 1)) < 1e-8
    tenth = brentq(lambda t: (value(t) - canonical) / (start - canonical) - 0.1,
                   0.0, 200.0)
    return start, canonical, tenth


# Rough model parameters
w, temp = 0.10, 400.0
w_second, w_rows = 0.02, 0.01
spacing_nm, row_nm, row_sites = 0.31, 0.64, 96
hop_barrier, des_barrier, prefactor = 1.0, 1.4, 1e13
pressure_torr, gas_temp = 1e-9, 300.0

kt = K_EV * temp
x = w / kt
p00 = p00_formula(x)

# Full enumeration of the ring against the infinite-chain formulas
prob = ring_weights(x)
p00_ring = prob[empty_pair].sum()
coverage_ring = (prob * atoms).sum() / RING
p11_ring = prob[(bits[1] == 1) & (bits[2] == 1)].sum()
p01_ring = prob[(bits[1] == 0) & (bits[2] == 1)].sum()
assert abs(coverage_ring - 0.5) < 1e-10
assert abs(p00_ring - p00) < 5e-5          # finite ring correction about 2e-5
assert abs(p11_ring - p00_ring) < 1e-10
assert abs(p00_ring * p11_ring / p01_ring ** 2 - math.exp(-x)) < 2e-4
flank_ring = {}
for alpha in (0.1, 0.5):
    flank_ring[alpha] = (prob * np.exp(-alpha * x * flanks))[empty_pair].sum() / p00_ring
    assert abs(flank_ring[alpha] - flank_formula(x, alpha)) < 1e-3
filled_flank = prob[empty_pair & (bits[0] == 1)].sum() / p00_ring
assert abs(filled_flank - 1 / (1 + math.exp(-x / 2))) < 1e-3

# Fixed number of atoms, extrapolated in chain length
p00_fixed = 2 * p00_open_chain(x, 800) - p00_open_chain(x, 400)
assert abs(p00_fixed - p00) < 2e-5         # remainder of second order in 1/length

# Weak and strong repulsion
small = 0.01
assert abs(ring_weights(small)[empty_pair].sum() - (0.25 - small / 16)) < 1e-7
strong = 12.0
assert abs(p00_second_neighbour(strong, 0.0) / (0.5 * math.exp(-strong / 2)) - 1) < 5e-3

# Hopping kinetics agrees within a tolerance for scatter and finite row length
p00_kmc = p00_kinetic_monte_carlo(x)
assert abs(p00_kmc - p00) < 4e-3

# Neglected couplings
p00_rep = p00_second_neighbour(x, w_second / kt)
p00_att = p00_second_neighbour(x, -w_second / kt)
assert abs(ring_weights(x, w_second / kt)[empty_pair].sum() - p00_rep) < 2e-3
p00_rows6 = p00_coupled_rows(x, w_rows / kt, 6)
p00_rows8 = p00_coupled_rows(x, w_rows / kt, 8)
assert abs(p00_coupled_rows(x, 0.0, 4) - p00) < 1e-10
assert abs(p00_rows6 - p00_rows8) < 1e-3
p00_short = p00_open_chain(x, row_sites)

# Time scales. The relaxation time is that of a 12-site ring. A long row started at
# random keeps about a third of its excess at 0.5 s and a tenth at 8 s. With a hop
# barrier of about 1.1 eV or more, even that takes longer than a coverage gain of 0.01,
# so the assertion below does not establish equilibrium of a long row.
start12, final12, tenth = pair_relaxation(x)
hop_rate = prefactor * math.exp(-hop_barrier / kt)
relax_time = tenth / hop_rate
mass = 2 * 15.999 * const.atomic_mass
flux = pressure_torr * const.torr / math.sqrt(2 * math.pi * mass * const.k * gas_temp)
hits = flux * spacing_nm * row_nm * 1e-18
fill_time = 0.01 / (2 * hits * p00)
des_rate = prefactor * math.exp(-des_barrier / kt)
loss_time = 0.01 / (2 * des_rate * p00)
assert relax_time < 0.2 * min(fill_time, loss_time)

print(f"repulsion w = {w:.2f} eV, temperature = {temp:.0f} K")
print(f"thermal energy kT = {kt:.5f} eV")
print(f"w/kT = {x:.4f}, exp(w/2kT) = {math.exp(x / 2):.4f}")
print(f"P00 formula = {p00:.5f}")
print(f"P01 = 1/2 - P00 = {0.5 - p00:.5f}")
print(f"ratio P00 / (1/4) = {p00 / 0.25:.4f}")
print(f"random-mixing overestimate factor = {0.25 / p00:.3f}")
print(f"empty pairs per 1000 bonds: {1000 * p00:.1f} (random 250)")
print(f"P00 enumeration, ring of {RING} = {p00_ring:.5f}")
print(f"P00 fixed atom number, extrapolated = {p00_fixed:.5f}")
print(f"P00 kinetic Monte Carlo, 200 sites = {p00_kmc:.4f}")
print(f"weak-repulsion estimate 1/4 - w/16kT = {0.25 - x / 16:.4f}")
print(f"strong-repulsion estimate = {0.5 * math.exp(-x / 2):.4f}")
for other in (0.05, 0.15):
    print(f"P00 for w = {other:.2f} eV at {temp:.0f} K = {p00_formula(other / kt):.4f}")
for t in (300, 500, 600):
    print(f"P00 for w = {w:.2f} eV at {t} K = {p00_formula(w / (K_EV * t)):.4f}")
print(f"P00, second neighbours +{w_second:.2f} eV = {p00_rep:.4f}")
print(f"P00, second neighbours -{w_second:.2f} eV = {p00_att:.4f}")
print(f"P00, row coupling {w_rows:.2f} eV, 6 rows = {p00_rows6:.4f}")
print(f"P00, row coupling {w_rows:.2f} eV, 8 rows = {p00_rows8:.4f}")
print(f"row of {row_sites} sites, length = {row_sites * spacing_nm:.1f} nm")
print(f"P00, that row, free ends, fixed atoms = {p00_short:.4f}")
print(f"flank site filled, probability c = {1 / (1 + math.exp(-x / 2)):.4f}")
for alpha in (0.1, 0.5):
    f = flank_formula(x, alpha)
    f_random = ((1 + math.exp(-alpha * x)) / 2) ** 2
    print(f"alpha = {alpha}: F = {f:.4f}, P00*F = {p00 * f:.5f}")
    print(f"alpha = {alpha}: F ring enumeration = {flank_ring[alpha]:.4f}")
    print(f"alpha = {alpha}: random-mixing F = {f_random:.4f}, "
          f"rate ratio = {p00 * f / (0.25 * f_random):.4f}")
print(f"site spacing = {spacing_nm} nm, row spacing = {row_nm} nm")
print(f"hop barrier = {hop_barrier} eV, desorption barrier = {des_barrier} eV")
print(f"prefactor = {prefactor:.0e} 1/s, hop rate = {hop_rate:.2f} 1/s")
print(f"12-site ring: P00 random start = {start12:.4f}, final = {final12:.4f}")
print(f"time to a tenth of the excess, same ring = {tenth:.3f} / hop rate")
print(f"pair relaxation time, short ring only (long rows are slower) = {relax_time:.2f} s")
print(f"O2 pressure = {pressure_torr:.0e} Torr, gas temperature = {gas_temp:.0f} K")
print(f"O2 arrivals per site = {hits:.2e} 1/s")
print(f"time to gain 0.01 coverage at the initial rate, unit sticking = {fill_time:.0f} s")
print(f"desorption rate per filled pair = {des_rate:.2e} 1/s")
print(f"time to lose 0.01 coverage at the initial rate = {loss_time:.0f} s")
print("finished without a failed check")
```

Running it gives:

```
repulsion w = 0.10 eV, temperature = 400 K
thermal energy kT = 0.03447 eV
w/kT = 2.9011, exp(w/2kT) = 4.2655
P00 formula = 0.09496
P01 = 1/2 - P00 = 0.40504
ratio P00 / (1/4) = 0.3798
random-mixing overestimate factor = 2.633
empty pairs per 1000 bonds: 95.0 (random 250)
P00 enumeration, ring of 20 = 0.09494
P00 fixed atom number, extrapolated = 0.09496
P00 kinetic Monte Carlo, 200 sites = 0.0947
weak-repulsion estimate 1/4 - w/16kT = 0.0687
strong-repulsion estimate = 0.1172
P00 for w = 0.05 eV at 400 K = 0.1631
P00 for w = 0.15 eV at 400 K = 0.0510
P00 for w = 0.10 eV at 300 K = 0.0631
P00 for w = 0.10 eV at 500 K = 0.1193
P00 for w = 0.10 eV at 600 K = 0.1377
P00, second neighbours +0.02 eV = 0.1227
P00, second neighbours -0.02 eV = 0.0684
P00, row coupling 0.01 eV, 6 rows = 0.0922
P00, row coupling 0.01 eV, 8 rows = 0.0923
row of 96 sites, length = 29.8 nm
P00, that row, free ends, fixed atoms = 0.0956
flank site filled, probability c = 0.8101
alpha = 0.1: F = 0.6336, P00*F = 0.06017
alpha = 0.1: F ring enumeration = 0.6336
alpha = 0.1: random-mixing F = 0.7640, rate ratio = 0.3150
alpha = 0.5: F = 0.1443, P00*F = 0.01370
alpha = 0.5: F ring enumeration = 0.1443
alpha = 0.5: random-mixing F = 0.3810, rate ratio = 0.1438
site spacing = 0.31 nm, row spacing = 0.64 nm
hop barrier = 1.0 eV, desorption barrier = 1.4 eV
prefactor = 1e+13 1/s, hop rate = 2.52 1/s
12-site ring: P00 random start = 0.2273, final = 0.0706
time to a tenth of the excess, same ring = 1.294 / hop rate
pair relaxation time, short ring only (long rows are slower) = 0.51 s
O2 pressure = 1e-09 Torr, gas temperature = 300 K
O2 arrivals per site = 7.11e-04 1/s
time to gain 0.01 coverage at the initial rate, unit sticking = 74 s
desorption rate per filled pair = 2.29e-05 1/s
time to lose 0.01 coverage at the initial rate = 2294 s
finished without a failed check
```
